# Band Widening under Uniform Compression: One-Band and Oxide Models

## The problem

In a certain family of solids, the hopping energy between neighbouring orbitals varies as the inverse square of the bond length. All lengths are reduced by one percent and all angles are kept. Consider two models of a conduction band.

**Model A.** There is one orbital per site on a simple cubic lattice of spacing $a=0.38$ nm. All site energies are equal, and the hopping matrix element between nearest neighbours is $-t$ with $t=0.40$ eV.

**Model B.** Cations sit on the same cubic lattice, each with one s orbital. An oxygen sits midway between each pair of neighbouring cations, at distance $d=a/2=0.19$ nm from both. It carries one p orbital pointing along the bridge. The s level lies $\Delta=5$ eV above the p level, and the s–p hopping has magnitude $t=2$ eV. The gap $\Delta$ is held fixed during the compression.

By what percentage does the conduction band widen in each model, and what happens to the effective mass at its lower edge? Orbitals on different sites are taken as orthogonal, and only the listed bonds carry hopping, before and after compression.

## A tempting solution

Let $x=0.01$ be the fractional compression. Each bond length is multiplied by $1-x$, so each hopping is multiplied by

$$\lambda=\frac{1}{(1-x)^2}=\frac{1}{0.99^2}=1.0203 .$$

A tight-binding band exists because electrons hop, so its width is proportional to the hopping. Both bands therefore widen by 2.03 percent. Model B has an initial width of 4.8655 eV, so its new width should be $4.8655\times1.0203=4.964$ eV. A wider band is also more strongly curved at its edge, so the effective mass should fall by about two percent in both models.

## Where it goes wrong

The factor $\lambda$ is right. The fault is the step from "every hopping grows by $\lambda$" to "every band width grows by $\lambda$". Write the Hamiltonian as $H=V+T$, where $V$ holds the site energies and $T$ the hoppings. Compression changes it to

$$H'=V+\lambda T .$$

This is a rescaled copy of $H$, apart from a constant shift, if $V$ is a constant times the identity. That holds in model A. In model B, $V$ contains two different levels, and their separation does not grow with $\lambda$.

The size of the error can be traced. For a normalized, nondegenerate eigenstate, $E=\langle V\rangle+\langle T\rangle$. First-order perturbation theory gives the energy change as the expectation value of the change in the Hamiltonian, $(\lambda-1)T$. Hence $dE/d\lambda=\langle T\rangle=E-\langle V\rangle$ at $\lambda=1$. Subtracting this relation for the bottom of the band from that for the top gives

$$\frac{dW}{d\lambda}=W-\big(\langle V\rangle_{\rm top}-\langle V\rangle_{\rm bottom}\big). \tag{1}$$

The tempting solution drops the bracket. Its argument about the mass has a second fault: curvature with respect to wavevector involves the lattice spacing as well as the hopping, and the spacing has changed too.

## Model A: the two percent law

Start with a more general statement than the cubic lattice needs. Let all site energies equal $E_0$, and let each hopping be $T_{ij}=C_{ij}/d_{ij}^2$, with $C_{ij}$ independent of length. Then $H=E_0I+T$. If $v_n$ is an eigenvector of $T$ with eigenvalue $\tau_n$, then

$$Hv_n=(E_0+\tau_n)v_n,\qquad H'v_n=(E_0+\lambda\tau_n)v_n .$$

The eigenvectors are unchanged, and each energy measured from $E_0$ is multiplied by $\lambda$. The width is the difference between the largest and smallest energies, so $E_0$ cancels:

$$\frac{W'}{W}=\frac{\lambda(\tau_{\max}-\tau_{\min})}{\tau_{\max}-\tau_{\min}}=\frac{1}{(1-x)^2}. \tag{2}$$

If $E_0$ itself shifts by the same amount on every site, that shift cancels as well.

To expand the result, differentiate the geometric series $1/(1-x)=1+x+x^2+x^3+\dots$ term by term:

$$\frac{1}{(1-x)^2}=1+2x+3x^2+\dots$$

For $x=0.01$ the linear term gives 2 percent and the next term adds 0.03 percent. This is the "about two percent". A one percent expansion, $x=-0.01$, narrows the band by 1.97 percent. The two responses differ slightly because the quadratic term has the same sign in both.

Now apply this to the cubic lattice. A Bloch state has amplitude $e^{i\mathbf k\cdot\mathbf R}$ on site $\mathbf R$. The two neighbours along axis $i$ contribute $-t(e^{ik_ia}+e^{-ik_ia})=-2t\cos k_ia$, so

$$E(\mathbf k)=E_0-2t\sum_{i=x,y,z}\cos k_ia .$$

The minimum is $E_0-6t$, with all cosines equal to $1$. The maximum is $E_0+6t$, with all equal to $-1$. The width is therefore $W=12t$:

$$W=12\times0.4000=4.800\ \text{eV},\qquad W'=12\times0.4081=4.897\ \text{eV}.$$

The increase is 2.03 percent.

**The mass.** Near $\mathbf k=0$, $\cos k_ia\approx1-k_i^2a^2/2$, so $E\approx E_0-6t+ta^2k^2$. Comparing the last term with $\hbar^2k^2/2m^*$ gives

$$m^*=\frac{\hbar^2}{2ta^2}.$$

Under compression $t$ is multiplied by $(1-x)^{-2}$ and $a^2$ by $(1-x)^2$. Their product is unchanged, and so is the mass: it is $0.66\,m_e$ before and after. The band is taller, but the range of wavevectors over which it rises, from $0$ to $\pi/a$ along each axis, is longer. For the inverse-square law the two changes cancel in the edge curvature.

**Without a crystal.** The derivation of (2) used no periodicity. It therefore also applies to a disordered network, provided the site energies are equal and every bond shortens by the same fraction. As a numerical test, 216 sites of the cubic network were displaced at random, with a standard deviation of 5 percent of the spacing along each axis. The neighbour list was kept, and each hopping was computed from its own bond length. The width rose from 4.826 to 4.924 eV, again by 2.03 percent.

## Model B: the oxide band

Measure energy from the middle of the gap, so that the s level is at $+D$ and the p level at $-D$, with $D=\Delta/2=2.5$ eV. The two lobes of a p orbital have opposite signs. An oxygen therefore couples with $+t$ to the cation on its left and with $-t$ to the cation on its right.

Let the amplitude be $Ae^{i\mathbf k\cdot\mathbf R}$ on the cation at $\mathbf R$, and $B_ie^{i\mathbf k\cdot\mathbf r}$ on the oxygen at $\mathbf r=\mathbf R+\tfrac a2\hat{\mathbf e}_i$. Each cation is the left neighbour of one oxygen and the right neighbour of another along each axis. With $s_i=\sin(k_ia/2)$,

$$EA=DA+\sum_i t\left(e^{ik_ia/2}-e^{-ik_ia/2}\right)B_i=DA+2it\sum_i s_iB_i .$$

For an oxygen, the left cation contributes $+te^{-ik_ia/2}A$ and the right cation $-te^{ik_ia/2}A$, so

$$EB_i=-DB_i-2it\,s_iA .$$

For $E\ne-D$ the second equation gives $B_i=-2it\,s_iA/(E+D)$. Insert this in the first, using $(2i)(-2i)=4$:

$$(E-D)A=\frac{4t^2\sum_is_i^2}{E+D}\,A .$$

The conduction band has $A\neq0$. Dividing by $A$ and multiplying by $E+D$ gives $E^2-D^2=4t^2\sum_is_i^2$, and the conduction band is the positive root:

$$E(\mathbf k)=\sqrt{D^2+4t^2\sum_i\sin^2\frac{k_ia}{2}} .$$

Its bottom is at $\mathbf k=0$, where $E=D$. Its top is at $k_x=k_y=k_z=\pi/a$, where the sum equals 3. Thus

$$W=R-D,\qquad R=\sqrt{D^2+12t^2}. \tag{3}$$

Before compression,

$$R=\sqrt{6.25+48}=7.365\ \text{eV},\qquad W=7.365-2.5=4.865\ \text{eV}.$$

After compression $t=2.0406$ eV, so $12t^2=49.97$ eV² and

$$W'=\sqrt{6.25+49.97}-2.5=4.998\ \text{eV}.$$

The band widens by **2.72 percent**, not 2.03 percent. Diagonalizing the real-space Hamiltonian of a periodic cluster gives the same widths as (3).

**Why the response is larger.** Differentiate (3) at fixed $D$. Since $dR/dt=12t/R$,

$$\frac{d\ln W}{d\ln t}=\frac tW\,\frac{12t}{R}=\frac{12t^2}{R(R-D)} .$$

From the definition of $R$, $12t^2=R^2-D^2=(R-D)(R+D)$. Hence

$$\frac{d\ln W}{d\ln t}=1+\frac DR . \tag{4}$$

Here this equals $1+2.5/7.365=1.339$. Multiplying by the 2.03 percent growth in $t$ gives 2.72 percent, as found directly.

Equation (1) gives the physical reason. At the bottom of the band $s_i=0$, so the state is purely s-like and $\langle V\rangle=D$. At the top, oxygen character has been mixed in. Only $D$ sets the scale of $V$, so $\langle V\rangle=D\,\partial E/\partial D=D^2/R$, which is less than $D$. The bracket in (1) is negative, and the band widens faster than the hopping grows.

**Two limits.** For $\Delta\ll t$, $D/R$ tends to zero and $W\approx\sqrt{12}\,t$. The width is linear in the hopping and the two percent law returns. With $\Delta=0.001$ eV the computed widening is 2.03 percent.

For $\Delta\gg t$, expand the root: $R\approx D+6t^2/D$, so $W\approx6t^2/D=12t^2/\Delta$. An electron now moves between cations by a virtual visit to oxygen, with effective hopping $t^2/\Delta$. Two factors of $t$ give $W\propto d^{-4}$, and the widening approaches $0.99^{-4}-1=4.10$ percent. The computed value at $\Delta=500$ eV is 4.10 percent. At the example's own parameters this limit is a poor approximation: $12t^2/\Delta$ would be 9.6 eV, about twice the actual width.

**The mass.** For small $k$, $4t^2\sum_is_i^2\approx t^2a^2k^2$, and expanding the root gives

$$E\approx D+\frac{t^2a^2k^2}{2D}=D+\frac{t^2a^2k^2}{\Delta},\qquad m^*=\frac{\hbar^2\Delta}{2t^2a^2}.$$

At fixed $\Delta$, $t^2a^2$ varies as $d^{-4}d^2=d^{-2}$, so $m^*\propto d^2$. The mass falls from $0.330$ to $0.323\,m_e$, or by 1.99 percent. The tempting solution reached a similar figure here, but by an argument that fails in model A.

## When the gap also moves

Holding $\Delta$ fixed was part of the question, not a law of nature. In an ionic crystal the cation is surrounded by negative ions, which raise the energy of an electron on it. The oxygen site is lowered by its positive neighbours. Both potentials vary as the inverse of length, so compression tends to increase $\Delta$.

The effect on the width follows from (3) at fixed $t$:

$$\frac{\partial W}{\partial\Delta}=\frac12\frac{\partial W}{\partial D}=\frac12\left(\frac DR-1\right)=-0.33 .$$

A larger gap reduces s–p mixing and narrows the band.

For a rough size, put point charges of $+1.5e$ on the cations and $-0.5e$ on the oxygens. The model lattice has three oxygens per cation, so it is neutral. The charges contribute 22.6 eV to $\Delta$. The other contributions, which must be negative to leave a gap of 5 eV, are held fixed. One percent compression then raises $\Delta$ by 0.23 eV and changes the width by about $-0.33\times0.23=-0.08$ eV. The net widening drops from 2.72 to 1.2 percent.

Electronic polarization weakens the shift. Dividing it by a rough dielectric constant of 3.5 leaves a rise of 0.065 eV and a net widening of 2.3 percent. A bulk dielectric constant is a crude description of screening between neighbouring ions, so these two figures are estimates and not bounds. They show that a result near two percent in such an oxide could come from partly cancelling effects, and would not by itself confirm the one-band law.

The mass is more sensitive. With $\Delta$ free to move, $m^*\propto\Delta d^2$. The unscreened rise in $\Delta$ turns the 1.99 percent fall into a rise of 2.5 percent, and the screened one leaves a fall of only 0.7 percent. Even the sign of the mass change therefore depends on how the gap responds.

## Beside a real oxide

The bond length and gap of model B are rough values in the regime of Ga₂O₃, while its hopping is simply chosen. That oxide has Ga–O bonds of about 0.19 nm, a gap near 5 eV and a conduction-band mass around $0.3\,m_e$. Model B gives $0.33\,m_e$. Model A gives $0.66\,m_e$, about twice too heavy, but this reflects only the chosen hopping: its mass varies as $1/t$, so $t=0.80$ eV would give $0.33\,m_e$. The agreement of model B likewise rests on the choice $t=2$ eV and is not evidence for the model. The real crystal has lower symmetry, bent oxygen bridges and 1.5 oxygens per cation instead of three, so neither width is a prediction for it. With a rough bulk modulus of 200 GPa, taken as constant, the volume decrease of about $3x$ needs a pressure of $3\times200\times0.01=6$ GPa. Warming by 300 K, with a rough linear expansion coefficient of $6\times10^{-6}$ per kelvin, would narrow the model A band by 0.36 percent through the change in length alone.

A strained thin film breaks the assumption of uniform compression. Suppose both in-plane directions shrink by $x$ and the surface is free. For an isotropic elastic film with Poisson ratio $\nu$, zero normal stress requires $(1-\nu)\varepsilon_{zz}+\nu(\varepsilon_{xx}+\varepsilon_{yy})=0$. With $\varepsilon_{xx}=\varepsilon_{yy}=-x$,

$$\varepsilon_{zz}=\frac{2\nu x}{1-\nu}=\frac{0.6\times0.01}{0.7}=0.857\ \text{percent}$$

for a rough $\nu=0.3$. In model A each axis contributes $4t_i$ to the width. Two hoppings grow and the third shrinks:

$$W_{\rm film}=4(t_x+t_y+t_z)=4t\left[\frac{2}{0.99^2}+\frac{1}{1.00857^2}\right]=4.838\ \text{eV}.$$

The band widens by 0.79 percent, well under half the uniform result.

An amorphous oxide also has unequal site energies. Random energies with a standard deviation of 0.5 eV were added to the displaced network of model A and held fixed during compression. Averaged over 20 samples, the width rose from 5.13 to 5.22 eV, or by 1.76 percent. These figures belong to a network of 216 sites. A larger one contains rarer, more extreme site energies, so its full width tends to be greater and its percentage response smaller. In terms of (1), the bracket is now positive on average: the top state leans towards sites of higher energy than the bottom state does, and that part of the width does not grow with the hopping. Fixed site energies can thus push the response to either side of two percent. The main computed values are collected in the numerical output below.

## Computed values

```
compression x: 1.0 %
cation-oxygen length: 0.190 nm, compressed 0.1881 nm
cation spacing: 0.380 nm, compressed 0.3762 nm
ONE BAND
hopping: 0.4000 eV, compressed 0.4081 eV
width: 4.8000 eV, compressed 4.8975 eV
width change: 2.0304 %
linear term 2x: 2.0000 %, next term 3x^2: 0.0300 %
width change for 1 % expansion: -1.9704 %
edge mass: 0.660 m_e, compressed 0.660 m_e
unequal-bond network width: 4.8255 eV, then 4.9235 eV
unequal-bond network change: 2.0304 %
OXIDE S-P BAND
gap Delta: 5.00 eV; D: 2.50 eV; R: 7.3655 eV
s-p hopping: 2.0000 eV, compressed 2.0406 eV
width: 4.8655 eV, compressed 4.9979 eV
width change at fixed gap: 2.723 %
d ln W / d ln t: 1.3394
change, gap 0.001 eV: 2.031 %
change, gap 500 eV: 4.101 %
edge mass: 0.3298 m_e, compressed 0.3233 m_e
edge mass change: -1.99 %
NEGLECTED EFFECTS
ion charges: 1.50 e, -0.50 e
point-charge part of gap: 22.62 eV
its rise on compression, bare: 0.228 eV
electronic dielectric constant (rough): 3.5
its rise, screened: 0.065 eV
oxide width change, bare rise: 1.17 %
oxide width change, screened: 2.28 %
site-energy spread: 0.50 eV, 20 samples
mean width with spread: 5.131 eV, then 5.221 eV
change with spread: 1.76 %
Poisson ratio (rough): 0.30
film normal expansion: 0.857 %
film one-band width: 4.8379 eV
film width change: 0.789 %
thermal expansion coefficient (rough): 6.0e-06 1/K
one-band width change, 300 K warming: -0.36 %
bulk modulus (rough): 200 GPa
pressure for the compression: 6.0 GPa
```
